# Safeguarded Newton method for the top-of-barrier ballistic transistor model, part 2

In the top-of-barrier model of a ballistic transistor, one potential energy \(U\) shifts all channel bands \(E_n(k)\) rigidly. It is the root \(U^*\) of

\[
F(U)\equiv U-U_L-U_0\,[N(U)-N_0]=0,\qquad U_L=-q\sum_{i=G,D,S}\alpha_iV_i,\qquad U_0=\frac{q^2}{C_\Sigma}.
\]

Here \(q>0\) is the elementary charge, \(V_i\) and \(C_i\) are the gate, drain and source voltages and capacitances per length, \(C_\Sigma=C_G+C_D+C_S\), \(\alpha_i=C_i/C_\Sigma\), and \(N_0\) is the zero-bias value of the electron number per length \(N\). Units are eV, nm, V, aF/nm and µA. Two abbreviations are \(c=U_L-U_0N_0\) and \(G(U)=U-F(U)=c+U_0N(U)\).

The charge has the form

\[
N(U)=\sum_sw_s\,f(\varepsilon_s+U-\mu_s),\qquad w_s>0,\qquad\sum_sw_s=N_{\max}=\frac{g\,n_b}{a},
\]

where \(s\) labels a state and its contact, \(f(\varepsilon)=1/(1+e^{\varepsilon/kT})\), \(f'=-f(1-f)/kT\), \(g=2\) is the spin degeneracy, \(n_b\) the number of bands and \(a\) the cell length. The grid has \(N_k\) points with spacing \(\Delta k=2\pi/(N_ka)\).

States with velocity \(v_n=\hbar^{-1}dE_n/dk>0\) are filled by the source with \(f_1=f(E+U-\mu_1)\), those with \(v_n<0\) by the drain with \(f_2=f(E+U-\mu_2)\). The levels are \(\mu_1=E_F-qV_S\) and \(\mu_2=E_F-qV_D\), with \(E_F\) the zero-bias Fermi level. Time reversal, \(H(-k)=H(k)^*\) for the band Hamiltonian, gives \(E_n(-k)=E_n(k)\) and \(v_n(-k)=-v_n(k)\).

For \(C_\Sigma>0\) and \(T>0\),

\[
D(U)\equiv-\frac{dN}{dU}=\sum_sw_s\frac{f_s(1-f_s)}{kT},\qquad F'=1+U_0D=1+\frac{C_Q}{C_\Sigma},\qquad C_Q=q^2D ,
\]

\[
1<F'(U)\le L\equiv1+\frac{U_0N_{\max}}{4kT},
\]

\[
|U-U^*|\le|F(U)|\le L\,|U-U^*| .
\]

Hence \(U^*\) is unique, \(G\) is strictly decreasing, \(U^*\) lies between \(U\) and \(G(U)\), and \(|F|\le\tau\) guarantees an error of at most \(\tau\). In the symmetric flat-level case, a single flat level is half filled at the root.

## Why the unguarded iterations fail

Substitution \(U\leftarrow G(U)\) has the local multiplier \(G'(U^*)=1-F'(U^*)=-\rho^*\), with \(\rho=C_Q/C_\Sigma\). Small deviations alternate in sign and shrink for \(\rho^*<1\), grow for \(\rho^*>1\). The global behavior follows from monotonicity. \(G\circ G\) is increasing, so the even iterates form a monotone sequence; they stay in \([c,c+U_0N_{\max}]\) after the first step, so they converge to a fixed point of \(G\circ G\). If \(\rho^*>1\) the limit cannot be \(U^*\): the root repels its neighbors, and since \(G\) is one-to-one, no other starting point lands on it exactly. The iteration then ends in a two-cycle.

Plain Newton can fail at a one-dimensional band edge at low temperature. For a parabolic band at \(T=0\) with \(\mu_1=\mu_2=\mu\) and the band bottom at zero, \(N=A\sqrt{\mu-U}\) for \(U<\mu\) and \(N=0\) above. Start at \(c<\mu\) and write \(s^2=\mu-c\). Then \(F(c)=-U_0As\), \(D(c)=A/2s\) and \(\rho_c=U_0A/2s\), so \(U_0As=2\rho_cs^2\). The Newton step lands at \(y=c+2\rho_cs^2/(1+\rho_c)\), and subtracting \(\mu=c+s^2\) gives

\[
y-\mu=s^2\,\frac{2\rho_c-(1+\rho_c)}{1+\rho_c}=s^2\,\frac{\rho_c-1}{\rho_c+1}.
\]

For \(\rho_c>1\) the step passes \(\mu\). There \(N=0\), \(F=y-c\) and \(F'=1\), so the next step returns exactly to \(c\). At small \(T>0\), with \(y\) many \(kT\) above \(\mu\), the return point \(y'\) is slightly displaced. With \(F=y-c-U_0N\) and \(F'=1+\rho_y\),

\[
y'-c=(y-c)-\frac{y-c-U_0N}{1+\rho_y}=\frac{\rho_y(y-c)+U_0N}{1+\rho_y}>0 ,
\]

and in the Boltzmann tail \(f(1-f)\approx f\) gives \(N\approx kT\,D\), so \(y'-c\approx\rho_y(y-c+kT)\).

## The safeguarded Newton method

The method keeps two evaluated points \(U_{\rm lo}<U^*<U_{\rm hi}\) with their residuals, the width \(w=U_{\rm hi}-U_{\rm lo}\), and the smaller residual \(r=\min(|F_{\rm lo}|,|F_{\rm hi}|)\).

1. Evaluate \(F\) at \(U_L\) and at \(G(U_L)=U_L-F(U_L)\). Stop if either residual is at most \(\tau\); otherwise these two points are the bracket.
2. Let \(x\) be the end with residual \(r\). Stop if \(r\le\tau\).
3. Form \(y=x-F(x)/F'(x)\). If \(y\) is strictly inside the bracket, evaluate \(F(y)\) and let \(y\) replace the lower end if \(F(y)<0\) and the upper end otherwise. If in addition \(|F(y)|\le r/2\), the step is accepted and the pass ends; return to step 2.
4. Otherwise evaluate \(F\) at the midpoint of the current bracket, replace the end of the same sign, and return to step 2.

The division in step 3 is always safe because \(F'>1\).

**Termination.** A replacement moves an end toward the root. This cannot increase \(w\), and since \(F\) is monotone it lowers \(|F|\) at that end, so it cannot increase \(r\) either. An accepted pass at least halves \(r\); a pass that reaches step 4 at least halves \(w\). After \(m\) accepted passes \(r\le r_0/2^m\), which is at most \(\tau\) once \(m\ge\log_2(r_0/\tau)\). After \(m'\) bisections \(r\le L|x-U^*|\le Lw\le Lw_0/2^{m'}\), which is at most \(\tau\) once \(m'\ge\log_2(Lw_0/\tau)\). Every pass is of one of the two kinds, so in exact arithmetic

\[
\text{passes}\le\lceil\log_2(r_0/\tau)\rceil+\lceil\log_2(Lw_0/\tau)\rceil .
\]

In floating point, \(\tau\) must exceed the rounding level of \(F\). Two things contribute to it: the spacing of representable numbers near \(U^*\) times the local slope, and the rounding of the separate terms of \(F\), including the charge sum. The second part remains when \(U^*\) is close to zero.

**Curvature bound.** Differentiating \(f'=-f(1-f)/kT\) gives \(f''=-(1-2f)f'/kT=f(1-f)(1-2f)/(kT)^2\), and \(F''=-U_0\sum_sw_sf_s''\). The cubic \(p(f)=f-3f^2+2f^3\) has \(p'=1-6f+6f^2=0\) where \(f(1-f)=\tfrac16\). There \((1-2f)^2=1-4f(1-f)=\tfrac13\), so \(\max|p|=1/(6\sqrt3)\) on \([0,1]\), the ends giving zero. Hence

\[
\tfrac12|F''|\le K\equiv\frac{U_0N_{\max}}{12\sqrt3\,(kT)^2}.
\]

**Quadratic phase.** Let \(e=x-U^*\). Taylor's theorem about \(x\) gives \(0=F(U^*)=F(x)-F'(x)e+\tfrac12F''(\xi)e^2\) for some \(\xi\) between \(x\) and \(U^*\). Solving for \(F(x)\) and inserting it in the Newton step,

\[
e'\equiv y-U^*=e-\frac{F'(x)e-\tfrac12F''(\xi)e^2}{F'(x)}=\frac{F''(\xi)}{2F'(x)}\,e^2,\qquad|e'|\le Ke^2 .
\]

Suppose \(0<|e|\le1/(2KL)\). Then \(|e'|\le|e|/(2L)\). Three facts follow. The point \(y\) is nearer to the root than \(x\), since \(2L>1\). The other end of the bracket, at distance \(d'\) from the root, has a residual of at least \(r\ge|e|\) and at most \(Ld'\), so \(d'\ge|e|/L>|e'|\); together these place \(y\) strictly inside the bracket. Finally \(|F(y)|\le L|e'|\le|e|/2\le r/2\), so the step is accepted. The point \(y\) now has the smaller residual and becomes the next \(x\), with a smaller error, so the condition persists. The termination argument shows that \(r\), and with it \(|e|\le r\), falls below \(1/(2KL)\) after finitely many passes unless the tolerance is met first. From then on the method is pure Newton, with \(e'/e^2\to F''(U^*)/2F'(U^*)\). The radius \(1/(2KL)\) is sufficient for acceptance and not necessary, because \(K\) and \(L\) assume that every state sits at the worst distance from its Fermi level. When \(F''(U^*)=0\), as in the symmetric flat-level case, convergence is faster than quadratic.

## The current

The electron flux toward the drain is the density of occupied states times their velocity. The conventional current entering at the drain terminal is \(q\) times this flux:

\[
I=q\,\frac{g}{2\pi}\sum_n\left[\int_{v_n>0}v_nf_1\,dk+\int_{v_n<0}v_nf_2\,dk\right].
\]

Substituting \(k\to-k\) in the second integral maps it, by time reversal, onto the region \(v_n>0\) with \(v_n\to-v_n\). With \(v=E'/\hbar\) and \(2\pi\hbar=h\),

\[
I=\frac{gq}{h}\sum_n\int_{v_n>0}E_n'\,(f_1-f_2)\,dk=\frac{gq}{h}\int M(E)\,(f_1-f_2)\,dE ,
\]

where each rising stretch of a band has been mapped to energy by \(dE=E'dk\) and \(M(E)\) counts the right-moving states at energy \(E\), measured on the unshifted bands. For \(V_D>V_S\), \(f_1>f_2\) and \(I>0\). With the energy integral in eV, the prefactor is \(gq^2/h\) per volt.

The falling stretches mirror the rising ones, so the integral over \(v>0\) is half of \(\int|E'|(f_1-f_2)dk\) over the zone. Since \(\frac{d}{dE}kT\ln(1+e^{(\mu-U-E)/kT})=-f\), the function

\[
\Phi(E)=kT\left[\ln\big(1+e^{(\mu_2-U-E)/kT}\big)-\ln\big(1+e^{(\mu_1-U-E)/kT}\big)\right]
\]

has \(\Phi'=f_1-f_2\). On a grid interval where the band is monotone, \(\int|E'|\Phi'dk=\mathrm{sign}(\Delta E)\,\Delta\Phi\) exactly. This gives a formula that needs only tabulated energies:

\[
I\approx\frac{gq}{h}\,\frac12\sum_{n,j}\mathrm{sign}(E_{n,j+1}-E_{n,j})\,\big[\Phi(E_{n,j+1})-\Phi(E_{n,j})\big].
\]

Errors arise only in intervals that contain an extremum \(E_m\). The band travels \(|E_m-E_j|+|E_m-E_{j+1}|\) in energy while the formula records the difference of these two lengths, so twice the shorter one is lost. With the extremum a distance \(\delta\le\Delta k/2\) from the nearer grid point, this is \(2\cdot\tfrac12|E''|\delta^2\le|E''|\Delta k^2/4\) to leading order. Each such extremum lowers \(|I|\) by at most \((gq/h)|f_1-f_2||E''|\Delta k^2/8\). When all extrema are smooth, the current thus converges as \(\Delta k^2\), from below in magnitude, and extrema at \(k=0\) and \(\pi/a\) cost nothing when these are grid points. Where a rising and a falling band cross exactly, the energy-sorted bands have kinks; the lost energy is then of order \(|E'|\Delta k\) and the convergence is only linear, unless the bands are followed through the crossing.

If states are sorted by the sign of \(k\), the same steps give \(\int_0^{\pi/a}E'(f_1-f_2)dk\) with the signed \(E'\), which is a total derivative:

\[
I_k=\frac{gq}{h}\sum_n\big[\Phi(E_n(\pi/a))-\Phi(E_n(0))\big].
\]

Rising and falling stretches at \(k>0\) cancel in \(I_k\), while the velocity rule of the model adds them. At an energy crossed twice upward and once downward, the count is one in place of three.

## Response to the terminal voltages

Because \(F'\neq0\), the root is a smooth function of the voltages and \(dU^*/dV=-(\partial F/\partial V)/F'\). The gate enters only through \(-U_L\), so \(\partial F/\partial V_G=q\alpha_G\). The drain enters also through \(f_2\), whose argument is \(E+U-E_F+qV_D\); the drain-filled charge changes by \(-qD_2\) per volt, where \(D_2\) is the part of \(D\) that comes from \(f_2\), and \(\partial F/\partial V_D=q\alpha_D+qU_0D_2\). Thus

\[
\frac{dU^*}{dV_G}=-\frac{q\alpha_G}{1+\rho},\qquad\frac{dU^*}{dV_D}=-\frac{q(\alpha_D+U_0D_2)}{1+\rho}.
\]

For \(\rho\ll1\) the barrier follows the gate as in the capacitive divider; for the drain this also requires \(U_0D_2\ll\alpha_D\), which is a stricter condition when \(\alpha_D\) is small. For \(\rho\gg1\) the barrier barely moves with the gate, and \(dN/dV_G=q\alpha_GD/(1+\rho)\to C_G/q\), the classical gate charge. At \(\mu_1=\mu_2\), \(D_2=D/2\), and for \(\rho\gg1\) the drain response tends to \(-q/2\): the barrier tracks the mean of the two Fermi levels.

Far below threshold, with only conduction bands in the sum, both occupations are Boltzmann tails at all band energies, \(f\approx e^{-(E+U-\mu)/kT}\), and \(I\propto e^{-U^*/kT}\). Then \(d\ln I/dV_G=q\alpha_G/[kT(1+\rho)]\), with \(\rho\) itself exponentially small, and the swing \(S=dV_G/d\log_{10}I\) tends to \(\ln10\;kT/(q\alpha_G)\). Both the factor \(1+\rho\) and the first correction to the Boltzmann tail, which makes \(f\) respond more weakly than an exponential, raise \(S\) above this limit. The limit belongs to the model, which contains no tunneling through the barrier or between bands.

## Worked example: a wire with side valleys

The model has three orbitals per cell and round parameters, with \(a=0.5\) nm:

\[
H_{11}=2t(1-\cos ka),\quad H_{22}=e_2-2t_2\cos ka+2t_2'\cos2ka,\quad H_{33}=e_3+2t(1-\cos ka),
\]
\[
H_{12}=\gamma_{12},\quad H_{13}=\gamma_{13},\quad H_{23}=i\gamma_{23}\sin ka ,
\]

with \(t=0.6\), \(e_2=0.75\), \(t_2=0.4\), \(t_2'=0.2\), \(e_3=0.5\), \(\gamma_{12}=0.05\), \(\gamma_{13}=\gamma_{23}=0.1\), all in eV. It satisfies \(H(-k)=H(k)^*\), since \(H_{23}\) is odd and imaginary. \(H_{22}\) has its minima where \(2t_2\sin ka=4t_2'\sin2ka\), that is at \(\cos ka=t_2/4t_2'=\tfrac12\), and this gives the lowest band a pair of side valleys. The lowest eigenvalue, \(-0.025678\) eV at \(k=0\), is taken as the zero of energy. The grid has \(N_k=2048\) points, \(\Delta k=0.006136\) nm\(^{-1}\). The program that produces the device results below is printed with its output after this text. The model itself deserves about three figures; longer strings of digits are kept where they show the convergence of the solver or the agreement of two methods.

**An independent handle on the bands.** With \(u=\cos ka\), \(\cos2ka=2u^2-1\) and \(z\) the energy on the raw scale, the diagonal of \(H-z\) is \(d_1=2t(1-u)-z\), \(d_2=e_2-2t_2'-2t_2u+4t_2'u^2-z\), \(d_3=e_3+2t(1-u)-z\). The determinant of a Hermitian \(3\times3\) matrix is \(d_1d_2d_3-|H_{12}|^2d_3-|H_{13}|^2d_2-|H_{23}|^2d_1+2\,\mathrm{Re}(H_{12}H_{23}H_{31})\). The last term vanishes because \(H_{23}\) is imaginary, and \(|H_{23}|^2=\gamma_{23}^2(1-u^2)\). The result is a quartic in \(u\). Each real root in \((-1,1)\) gives a pair \(\pm k\) with opposite velocities, hence one right-mover, so \(M(E)\) is the number of such roots. The roots also give the number \(n(E)\) of states per length below \(E\), and integration by parts, \(\int n'f\,dE=\int n\,(-\partial f/\partial E)\,dE\), gives \(N\) without the \(k\)-grid. The steps of \(M\) are:

| edge (eV) | \(M\) above |
|---|---|
| 0.00000 | 1 |
| 0.16213 | 3 |
| 0.19749 | 1 |
| 0.28839 | 3 |
| 0.38156 | 2 |
| 0.54548 | 3 |
| 1.97006 | 2 |
| 2.41194 | 1 |
| 2.94503 | 0 |

A change by one means that a root leaves or enters through \(u=\pm1\), an extremum at \(k=0\) or \(\pi/a\). A change by two means that two roots merge, an extremum inside the zone. The six single steps are the three band energies at each of the two symmetric points. At \(k=\pi/a\) the diagonal elements are \(4t=2.4\), \(e_2+2t_2+2t_2'=1.95\) and \(e_3+4t=2.9\) eV, so the upper three belong there and \(0\), \(0.38156\), \(0.54548\) eV belong to \(k=0\). The double steps are the side-valley minimum at \(0.16213\) eV, the maximum between the valleys at \(0.19749\) eV, and the minimum of the second band at \(0.28839\) eV.

The safeguarded Newton method stops after a bounded number of passes, the current and voltage responses have been derived, and the bands of the example wire are set up. What remains is to choose the wire's electrostatics and bias, solve for its barrier, charge and current, and test the results numerically.

Numerical values quoted here were computed with a short program.
